**Numerical test of Kondo exchange derived from the Anderson model**

For a singly occupied dot with level $\varepsilon_d$, charging energy $U$ and tunnel amplitude $V$, the exchange with lead electrons at the Fermi level is $J=2|V|^2[1/|\varepsilon_d|+1/(\varepsilon_d+U)]$, which is antiferromagnetic. The program builds the fermion operators as matrices and asserts that the generator removes first-order tunnelling, and that the empty and doubly occupied channels each match their derived formula. It compares the effective levels with exact diagonalization; halving $V$ reduces the largest error by a factor of 15.93, close to the 16 expected of a fourth-order error. For one lead orbital the output gives $J=10.417$ µeV against an exact singlet–triplet gap of 10.302 µeV. Further assertions test the band-edge growth of $J$, the effect of a second dot orbital, and the relaxation and tunnelling rates, the last two against scattering and decay on a tight-binding chain. With $\Gamma=\pi\rho|V|^2$, where $\rho$ is the lead density of states per spin, the exchange-limited $T_1$ at 0.1 K is, at lowest order, about 35 ns for $\Gamma=20$ µeV and about 35 ms for $\Gamma=0.02$ µeV. The output also shows that at 1 K thermally activated loss of the electron is faster than exchange relaxation for the closed barrier.

## Verification by program

```python
"""
Result under test: for the single-level Anderson model
    H0  = sum e_k c+_ks c_ks + e_d n_d + U n_up n_down
    Hyb = sum V_k c+_ks d_s + h.c.
a Schrieffer-Wolff transformation gives, for a singly occupied dot,
    sum J_kk' S.s_kk' + sum W_kk' c+_ks c_k's + constant,   s_kk' = c+_k (sigma/2) c_k'
and at the Fermi level (energy zero)
    J = 2 |V|^2 [1/|e_d| + 1/(e_d+U)] > 0   (antiferromagnetic).
Symbols: e_k lead energies, e_d dot level, U charging energy, V_k tunnel
amplitudes, rho lead density of states per spin, Gamma = pi rho |V|^2.
Energies are in meV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

HBAR = const.hbar / const.e * 1e3        # meV s
KB = const.k / const.e * 1e3             # meV / K
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]


def dag(a):
    return a.conj().T


def annihilators(modes):
    """Fermion annihilation matrices (Jordan-Wigner)."""
    lower, parity = np.array([[0, 1], [0, 0]], complex), np.diag([1, -1])
    result = []
    for m in range(modes):
        op = np.eye(1)
        for j in range(modes):
            op = np.kron(op, parity if j < m else lower if j == m else np.eye(2))
        result.append(op)
    return result


def hop(a, b):
    return dag(a[0]) @ b[0] + dag(a[1]) @ b[1]


def spin(a, b):
    return [0.5 * sum(p[i, j] * dag(a[i]) @ b[j]
                      for i in range(2) for j in range(2) if p[i, j] != 0)
            for p in PAULI]


def dot_product(u, v):
    return sum(x @ y for x, y in zip(u, v))


def low_gap(h, indices):
    """Gap between a non-degenerate ground state and the triplet above it."""
    e = np.linalg.eigvalsh(h[np.ix_(indices, indices)])
    assert e[1] - e[0] > 0 and abs(e[3] - e[1]) < 1e-6 * (e[1] - e[0])
    return e[1] - e[0]


def anderson(lead_e, tunnel, level, charging):
    """Matrices of the model, of the generator and of the derived result."""
    ops = annihilators(2 + 2 * len(lead_e))
    d = ops[:2]
    leads = [ops[2 + 2 * k:4 + 2 * k] for k in range(len(lead_e))]
    one = np.eye(len(d[0]))
    n = [dag(x) @ x for x in d]
    h0 = level * (n[0] + n[1]) + charging * n[0] @ n[1]
    h0 = h0 + sum(e * hop(c, c) for e, c in zip(lead_e, leads))
    out = sum(v * hop(c, d) for v, c in zip(tunnel, leads))
    half = 0
    for e, v, c in zip(lead_e, tunnel, leads):
        for s in range(2):
            other = n[1 - s]
            weight = (one - other) / (e - level) + other / (e - level - charging)
            half = half + v * dag(c[s]) @ d[s] @ weight
    double = n[0] @ n[1]
    single = n[0] + n[1] - 2 * double
    via_empty = -sum(abs(v)**2 / (e - level) for e, v in zip(lead_e, tunnel)) * one
    via_double = 0 * one
    dot_spin = spin(d, d)
    for e1, v1, c1 in zip(lead_e, tunnel, leads):
        for e2, v2, c2 in zip(lead_e, tunnel, leads):
            amp = v1 * np.conj(v2)
            exchange = dot_product(dot_spin, spin(c1, c2))
            density = hop(c1, c2)
            g0 = 1 / (e1 - level) + 1 / (e2 - level)
            g2 = 1 / (level + charging - e1) + 1 / (level + charging - e2)
            via_empty = via_empty + amp * g0 * (exchange + density / 4)
            via_double = via_double + amp * g2 * (exchange - density / 4)
    number = np.rint(np.diag(sum(dag(x) @ x for x in ops)).real).astype(int)
    return dict(h0=h0, hyb=out + dag(out), gen=half - dag(half), single=single,
                double=double, empty=one - single - double, via_empty=via_empty,
                via_double=via_double, number=number,
                is_single=np.diag(single).real > 0.5)


# ---------- example parameters: gate-defined dot, rough typical values ----------
U, level, V = 2.0, -0.8, 0.05
T = 0.1
kT = KB * T
gamma_open, gamma_closed = 20e-3, 0.02e-3
hole_gap, add_gap = -level, level + U

# ---------- operator identities, two lead orbitals, complex amplitudes ----------
lead_e = [-0.1, 0.2]
shape = np.array([1.0, 0.7 * np.exp(0.6j)])
m = anderson(lead_e, V * shape, level, U)
S, hyb, P = m['gen'], m['hyb'], m['single']
assert np.abs(S @ m['h0'] - m['h0'] @ S + hyb).max() < 1e-13
for middle, formula in (('empty', 'via_empty'), ('double', 'via_double')):
    Q = m[middle]
    from_commutator = 0.5 * P @ (S @ Q @ hyb - hyb @ Q @ S) @ P
    assert np.abs(from_commutator - P @ m[formula] @ P).max() < 1e-13
second = 0.5 * (S @ hyb - hyb @ S)
pair_size = np.abs(m['double'] @ second @ m['empty']).max()
assert pair_size > 1e-5
assert np.abs(P @ second @ (m['empty'] + m['double'])).max() < 1e-14
third = S @ (S @ hyb - hyb @ S) - (S @ hyb - hyb @ S) @ S
assert np.abs(P @ third @ P).max() < 1e-14

# ---------- exact spectrum: the error must fall as the fourth power of V ----------
errors = []
for scale in (0.02, 0.01):
    q = anderson(lead_e, scale * shape, level, U)
    sector = np.where(q['number'] == 3)[0]
    kept = np.where((q['number'] == 3) & q['is_single'])[0]
    exact = np.linalg.eigvalsh((q['h0'] + q['hyb'])[np.ix_(sector, sector)])
    h_eff = q['h0'] + q['via_empty'] + q['via_double']
    approx = np.linalg.eigvalsh(h_eff[np.ix_(kept, kept)])
    errors.append(np.abs(exact[:len(kept)] - approx).max())
error_ratio = errors[0] / errors[1]
assert 14.5 < error_ratio < 17.5

# ---------- sign structure of the exchange matrix away from the Fermi level ------
inv = np.array([1 / (e - level) + 1 / (level + U - e) for e in lead_e])
J_matrix = V**2 * np.outer(shape, shape.conj()) * (inv[:, None] + inv[None, :])
J_eigs = np.linalg.eigvalsh(J_matrix)
assert J_eigs[0] < 0 < J_eigs[1] and abs(J_eigs[0]) < 0.01 * J_eigs[1]

# ---------- one lead orbital at the Fermi level ----------
J_empty, J_double = 2 * V**2 / hole_gap, 2 * V**2 / add_gap
J = J_empty + J_double
W = 0.5 * V**2 * (1 / hole_gap - 1 / add_gap)


def exact_gap(v):
    q = anderson([0.0], [v], level, U)
    return low_gap(q['h0'] + q['hyb'], np.where(q['number'] == 2)[0])


def potential_from_commutator(lev):
    q = anderson([0.0], [V], lev, U)
    x = np.diag(q['gen'] @ q['hyb'] - q['hyb'] @ q['gen']).real / 2
    return (x[q['is_single'] & (q['number'] == 2)].mean()
            - x[q['is_single'] & (q['number'] == 1)].mean())


gap = exact_gap(V)
assert abs(gap / J - 1) < 0.02
assert abs(exact_gap(V / 10) / (J / 100) - 1) < 3e-4
assert abs(potential_from_commutator(level) - W) < 1e-12
assert abs(potential_from_commutator(-U / 2)) < 1e-12

# ---------- band-edge elimination: a pair of states at +D and -D raises J by J^2/D -------
ops = annihilators(8)
dot, leads = ops[:2], [ops[2:4], ops[4:6], ops[6:8]]
local = [sum(c[s] for c in leads) for s in range(2)]
J_small, edge = 1e-3, 1.0
h = sum(e * hop(c, c) for e, c in zip((-edge, 0.0, edge), leads))
h = h + J_small * dot_product(spin(dot, dot), spin(local, local))
n_dot = np.rint(np.diag(hop(dot, dot)).real)
n_all = n_dot + np.rint(np.diag(sum(hop(c, c) for c in leads)).real)
# one dot electron and three lead electrons; exclude nothing else
kondo_gap = low_gap(h, np.where((n_dot == 1) & (n_all == 4))[0])
growth = (kondo_gap / J_small - 1) / (J_small / edge)
assert abs(growth - 1) < 0.02

# ---------- second dot orbital with intradot exchange K ----------
spacing, K = 1.0, 0.2


def second_orbital_ratio():
    """Extra exchange from the second orbital, as a fraction of J."""
    triplet = add_gap + spacing - K / 4
    singlet = add_gap + spacing + 3 * K / 4
    return -(1 / triplet - 1 / singlet) / (2 / hole_gap + 2 / add_gap)


ops = annihilators(6)
d1, d2, c = ops[:2], ops[2:4], ops[4:6]
n1, n2 = hop(d1, d1), hop(d2, d2)
h_dot = level * n1 + (level + spacing) * n2 + U * n1 @ n2
for orb in (d1, d2):
    h_dot = h_dot + U * dag(orb[0]) @ orb[0] @ dag(orb[1]) @ orb[1]
h_dot = h_dot - K * dot_product(spin(d1, d1), spin(d2, d2))
two = np.where(np.rint(np.diag(n1 + n2 + hop(c, c)).real) == 2)[0]
v = 0.002
t1, t2 = v * hop(c, d1), v * hop(c, d2)
gap_one = low_gap(h_dot + t1 + dag(t1), two)
gap_two = low_gap(h_dot + t1 + dag(t1) + t2 + dag(t2), two)
orbital_ratio = second_orbital_ratio()
assert abs((gap_two / gap_one - 1) / orbital_ratio - 1) < 0.02

# ---------- continuous lead: rates tested on a chain with unit hopping ----------
sites = 1200
e_chain, vec = eigh_tridiagonal(np.zeros(sites), -np.ones(sites - 1))
eta = 0.01
rho_chain = np.sum(vec[0]**2 * eta / np.pi / (e_chain**2 + eta**2))


def relaxation_rate(rho_J, thermal):
    return np.pi * rho_J**2 * thermal / HBAR


def loss_rate(gamma, thermal):
    """Electron leaves the dot by a real, thermally activated process."""
    return 2 * gamma / HBAR * np.exp(-hole_gap / thermal)


def thermal_weight(x):
    return 0.25 / np.cosh(x / 2)**2      # f(1-f), x = energy / kT


# exact scattering of one electron at midband from a spin at the chain end
J_chain = 0.02
exchange4 = J_chain * sum(np.kron(p, p) for p in PAULI) / 4
reflect = -np.linalg.solve(-1j * np.eye(4) + exchange4, 1j * np.eye(4) + exchange4)
flip_probability = abs(reflect[2, 1])**2
thermal_integral = kT * quad(thermal_weight, -40, 40, points=[0])[0]
landauer = 2 * flip_probability * thermal_integral / (2 * np.pi * HBAR)
assert abs(landauer / relaxation_rate(rho_chain * J_chain, kT) - 1) < 0.03

# exact decay of a level coupled to the chain: probability falls at 2 Gamma / hbar
v_chain = 0.1
hops = -np.ones(sites)
hops[0] = v_chain
e_all, vec_all = eigh_tridiagonal(np.zeros(sites + 1), hops)
survive = [abs(np.sum(vec_all[0]**2 * np.exp(-1j * e_all * t)))**2 for t in (20, 80)]
decay = np.log(survive[0] / survive[1]) / 60
assert abs(decay / (2 * np.pi * rho_chain * v_chain**2) - 1) < 0.03


def dimensionless_J(gamma):
    return 2 * gamma / np.pi * (1 / hole_gap + 1 / add_gap)


g_open, g_closed = dimensionless_J(gamma_open), dimensionless_J(gamma_closed)
T1_open = 1 / relaxation_rate(g_open, kT)
T1_closed = 1 / relaxation_rate(g_closed, kT)

# ---------- sizes of neglected effects, open barrier ----------
log_growth = 1 / (1 - g_open * np.log(hole_gap / kT))
T_kondo = hole_gap / KB * np.exp(-1 / g_open)
gamma_kondo = gamma_open / g_open / np.log(hole_gap / kT)

rho_V2 = gamma_open / np.pi
admixture = rho_V2 * (quad(lambda e: 1 / (e + hole_gap)**2, 0, np.inf)[0]
                      + quad(lambda e: 1 / (e + add_gap)**2, 0, np.inf)[0])
assert abs(admixture / (g_open / 2) - 1) < 1e-6


def level_shift(band):
    """Second-order shift of E(one electron) - E(empty), band from -band to band."""
    one = -quad(lambda e: 1 / (e + hole_gap), 0, band, limit=400)[0]
    one -= quad(lambda e: 1 / (e + add_gap), 0, band, limit=400)[0]
    none = 2 * quad(lambda e: 1.0, -band, 0, weight='cauchy', wvar=level)[0]
    return rho_V2 * (one - none)


shift_wide = rho_V2 * np.log(add_gap / hole_gap)
assert abs(level_shift(2000.0) / shift_wide - 1) < 0.01
shifted = level + shift_wide
J_change = (1 / -shifted + 1 / (shifted + U)) / (1 / hole_gap + 1 / add_gap) - 1


def amplitude_ratio(x):
    e = x * kT
    return (1 / (e - level) + 1 / (level + U - e)) / (1 / hole_gap + 1 / add_gap)


energy_effect = quad(lambda x: amplitude_ratio(x)**2 * thermal_weight(x),
                     -40, 40, points=[0])[0] - 1
B_thermal = const.k * T / (2 * const.physical_constants['Bohr magneton'][0])

# ---------- output ----------
print(f"charging energy U = {U:.2f} meV")
print(f"dot level e_d = {level:.2f} meV")
print(f"gap to empty dot |e_d| = {hole_gap:.2f} meV")
print(f"gap to doubly occupied dot e_d+U = {add_gap:.2f} meV")
print(f"temperature T = {T:.2f} K, thermal energy kT = {kT*1e3:.3f} ueV")
print("-- operator and spectrum checks, two lead orbitals --")
print(f"lead energies = {lead_e[0]:.2f} and {lead_e[1]:.2f} meV")
print(f"largest pair-transfer element = {pair_size*1e3:.3f} ueV")
print(f"largest level error, V scale 0.02 meV = {errors[0]*1e6:.4f} neV")
print(f"largest level error, V scale 0.01 meV = {errors[1]*1e6:.4f} neV")
print(f"error ratio on halving V = {error_ratio:.2f}")
print(f"exchange-matrix eigenvalues = {J_eigs[0]*1e3:.4f}, {J_eigs[1]*1e3:.3f} ueV")
print("-- part A: one lead orbital at the Fermi level --")
print(f"tunnel amplitude V = {V:.3f} meV")
print(f"exchange via empty dot = {J_empty*1e3:.3f} ueV")
print(f"exchange via doubly occupied dot = {J_double*1e3:.3f} ueV")
print(f"total exchange J = {J*1e3:.3f} ueV")
print(f"J / k_B = {J/KB*1e3:.1f} mK")
print(f"potential scattering W = {W*1e3:.3f} ueV")
print(f"exact singlet-triplet gap = {gap*1e3:.3f} ueV")
print(f"J above exact gap by {100*(J/gap-1):.2f} percent")
print("-- part B: continuous lead --")
print(f"Gamma open = {gamma_open*1e3:.2f} ueV, closed = {gamma_closed*1e3:.2f} ueV")
print(f"rho J open = {g_open:.5f}, closed = {g_closed:.3e}")
print(f"exchange-limited T1, open = {T1_open*1e9:.2f} ns")
print(f"exchange-limited T1, closed = {T1_closed*1e3:.2f} ms")
print("-- neglected effects, open barrier unless stated --")
print(f"band-edge growth coefficient (theory 1) = {growth:.4f}")
print(f"logarithmic growth factor of J, assumed cutoff |e_d| = {log_growth:.3f}")
print(f"resulting factor on relaxation rate = {log_growth**2:.3f}")
print(f"Kondo temperature estimate = {T_kondo:.1e} K")
print(f"Gamma at which that estimate reaches T = {gamma_kondo*1e3:.0f} ueV")
print(f"charge admixture, wide band = {100*admixture:.2f} percent")
print(f"dot-level shift, wide band = {shift_wide*1e3:.2f} ueV")
print(f"dot-level shift, band +-10 meV = {level_shift(10.0)*1e3:.2f} ueV")
print(f"change of J by wide-band shift = {100*J_change:.3f} percent")
print(f"rate change by energy dependence of J = {100*energy_effect:.3f} percent")
print(f"second orbital: spacing = {spacing:.1f} meV, exchange K = {K:.1f} meV")
print(f"second-orbital change of J = {100*orbital_ratio:.2f} percent")
for temp in (T, 1.0):
    print(f"closed, {temp:.1f} K: exchange relaxation rate = "
          f"{relaxation_rate(g_closed, KB*temp):.3g} 1/s")
    print(f"closed, {temp:.1f} K: activated electron loss rate = "
          f"{loss_rate(gamma_closed, KB*temp):.2g} 1/s")
print(f"field where Zeeman energy (g=2) equals kT = {B_thermal*1e3:.1f} mT")
print("ALL CHECKS PASSED")
```

Running it gives:

```
charging energy U = 2.00 meV
dot level e_d = -0.80 meV
gap to empty dot |e_d| = 0.80 meV
gap to doubly occupied dot e_d+U = 1.20 meV
temperature T = 0.10 K, thermal energy kT = 8.617 ueV
-- operator and spectrum checks, two lead orbitals --
lead energies = -0.10 and 0.20 meV
largest pair-transfer element = 5.495 ueV
largest level error, V scale 0.02 meV = 5.7780 neV
largest level error, V scale 0.01 meV = 0.3627 neV
error ratio on halving V = 15.93
exchange-matrix eigenvalues = -0.0075, 15.897 ueV
-- part A: one lead orbital at the Fermi level --
tunnel amplitude V = 0.050 meV
exchange via empty dot = 6.250 ueV
exchange via doubly occupied dot = 4.167 ueV
total exchange J = 10.417 ueV
J / k_B = 120.9 mK
potential scattering W = 0.521 ueV
exact singlet-triplet gap = 10.302 ueV
J above exact gap by 1.12 percent
-- part B: continuous lead --
Gamma open = 20.00 ueV, closed = 0.02 ueV
rho J open = 0.02653, closed = 2.653e-05
exchange-limited T1, open = 34.55 ns
exchange-limited T1, closed = 34.55 ms
-- neglected effects, open barrier unless stated --
band-edge growth coefficient (theory 1) = 1.0000
logarithmic growth factor of J, assumed cutoff |e_d| = 1.137
resulting factor on relaxation rate = 1.292
Kondo temperature estimate = 3.9e-16 K
Gamma at which that estimate reaches T = 166 ueV
charge admixture, wide band = 1.33 percent
dot-level shift, wide band = 2.58 ueV
dot-level shift, band +-10 meV = 0.31 ueV
change of J by wide-band shift = 0.108 percent
rate change by energy dependence of J = 0.064 percent
second orbital: spacing = 1.0 meV, exchange K = 0.2 meV
second-orbital change of J = -0.95 percent
closed, 0.1 K: exchange relaxation rate = 28.9 1/s
closed, 0.1 K: activated electron loss rate = 2.9e-33 1/s
closed, 1.0 K: exchange relaxation rate = 289 1/s
closed, 1.0 K: activated electron loss rate = 5.6e+03 1/s
field where Zeeman energy (g=2) equals kT = 74.4 mT
ALL CHECKS PASSED
```
